# Surface Potential of a MOS Capacitor near Flat Band: a program that tests the result

```python
"""
Result under test: near flat band the surface potential psi_s of a MOS
capacitor follows the gate voltage with slope
    S = Cox / (Cox + eps_s / L_D),
    L_D = sqrt(eps_s * Vt / (q * (p0 + n0))).
Cox: oxide capacitance per area; eps_s: semiconductor permittivity;
L_D: Debye length; Vt = kT/q; p0, n0: bulk hole and electron densities.
'Drive' means gate voltage minus flat-band voltage.
The reference is the full nonlinear Poisson-Boltzmann boundary-value
problem, solved from the carrier densities without using L_D.
Internal quantities are in SI units, except that E_acc is in eV
and D_it is in m^-2 eV^-1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, solve_ivp
from scipy.optimize import brentq

q, kB, hbar = const.e, const.k, const.hbar
eps0, m0 = const.epsilon_0, const.m_e

# Rough typical inputs: silicon transistor, half-micron generation
T = 300.0
T_hot = 358.0
eps_r_si, eps_r_ox = 11.7, 3.9
t_ox = 10e-9
N_A = 1e23
n_i = 1e16
eps_s = eps_r_si * eps0
Cox = eps_r_ox * eps0 / t_ox
Vt = kB * T / q
p0 = 0.5 * (N_A + np.sqrt(N_A**2 + 4 * n_i**2))
n0 = n_i**2 / p0


def debye_length(density, temp):
    return np.sqrt(eps_s * kB * temp / (q**2 * density))


def slope_formula(cox, density, temp):
    return cox / (cox + eps_s / debye_length(density, temp))


def solve_mos(drive, p_bulk, n_bulk, temp, cox, c_trap=0.0):
    """Full nonlinear solution: psi_s, surface field, potential function."""
    vt = kB * temp / q
    unit = 10e-9
    depth = 30.0
    acceptors = p_bulk - n_bulk

    def rhs(z, y):
        net = p_bulk * np.exp(-y[0]) - n_bulk * np.exp(y[0]) - acceptors
        return np.vstack((y[1], -q * unit**2 * net / (eps_s * vt)))

    def boundary(left, right):
        psi = vt * left[0]
        field = -vt * left[1] / unit
        balance = cox * (drive - psi) - eps_s * field - c_trap * psi
        return np.array([balance / (cox * vt), right[0]])

    z = np.linspace(0, depth, 500)
    start = 0.3 * drive / vt * np.exp(-z)
    res = solve_bvp(rhs, boundary, z, np.vstack((start, -start)),
                    tol=1e-8, max_nodes=50000)
    assert res.success, res.message
    psi_s = vt * res.y[0, 0]
    field_s = -vt * res.y[1, 0] / unit
    return psi_s, field_s, lambda x: vt * res.sol(x / unit)[0]


# Slope, decay, capacitance and quadratic correction at flat band.
# The second case has many minority carriers, the third is hot.
cases = [(p0, n0, T, Cox), (1e23, 0.3e23, T, 3 * Cox),
         (p0, n0, T_hot, Cox)]
numeric_slopes = []
for p_b, n_b, temp, cox in cases:
    vt = kB * temp / q
    step = 0.1 * vt
    small = 0.01 * vt
    up = solve_mos(small, p_b, n_b, temp, cox)
    down = solve_mos(-small, p_b, n_b, temp, cox)
    s_num = (up[0] - down[0]) / (2 * small)
    s_law = slope_formula(cox, p_b + n_b, temp)
    assert abs(s_num / s_law - 1) < 1e-4
    numeric_slopes.append(s_num)
    L = debye_length(p_b + n_b, temp)
    decay = (up[2](L) - down[2](L)) / (up[0] - down[0])
    assert abs(decay * np.e - 1) < 1e-3
    c_fb_num = eps_s * (up[1] - down[1]) / (2 * small)
    assert abs(c_fb_num / (cox * (1 - s_law)) - 1) < 1e-3
    even = (solve_mos(step, p_b, n_b, temp, cox)[0]
            + solve_mos(-step, p_b, n_b, temp, cox)[0]) / (2 * vt)
    kappa = (p_b - n_b) / (p_b + n_b)
    even_law = kappa * (1 - s_law) * s_law**2 * (step / vt)**2 / 6
    assert abs(even / even_law - 1) < 0.02

L_D = debye_length(p0 + n0, T)
Cs = eps_s / L_D
S = slope_formula(Cox, p0 + n0, T)

# Full solution over a range of drives, with the first integral tested
table = []
for drive in np.array([-100, -50, -10, 10, 50, 100]) * 1e-3:
    psi, field, _ = solve_mos(drive, p0, n0, T, Cox)
    u = psi / Vt
    bracket = (p0 * (np.exp(-u) + u - 1) + n0 * (np.exp(u) - u - 1))
    field_law = np.sign(u) * np.sqrt(2 * q * Vt * bracket / eps_s)
    assert abs(field / field_law - 1) < 1e-4
    table.append((drive, S * drive, psi))
assert all(full > line for _, line, full in table)

drive = 10e-3
psi_line = S * drive
psi_full = table[3][2]
kappa = (p0 - n0) / (p0 + n0)
psi_second = psi_line + Vt * kappa * (1 - S) * S**2 * (drive / Vt)**2 / 6
assert abs(psi_second - psi_full) < 0.1 * abs(psi_line - psi_full)

# Interface traps, rough density 5e10 per cm2 per eV
D_it = 5e14
C_it = q * D_it
S_trap = Cox / (Cox + Cs + C_it)
small = 0.01 * Vt
trap_num = (solve_mos(small, p0, n0, T, Cox, C_it)[0]
            - solve_mos(-small, p0, n0, T, Cox, C_it)[0]) / (2 * small)
assert abs(trap_num / S_trap - 1) < 1e-4

# Incomplete ionization of boron; rough level depth and band density
E_acc, N_v = 0.045, 3e25
c_ion = 4 * N_A / N_v * np.exp(E_acc / Vt)
f_ion = (np.sqrt(1 + 4 * c_ion) - 1) / (2 * c_ion)


def net_density(u):
    holes = f_ion * N_A * np.exp(-u)
    return holes - N_A / (1 + c_ion * f_ion * np.exp(-u))


assert abs(net_density(0.0)) < 1e-9 * N_A
screen_num = -(net_density(1e-3) - net_density(-1e-3)) / 2e-3
screen_ion = N_A * f_ion * (2 - f_ion)
assert abs(screen_num / screen_ion - 1) < 1e-5
S_ion = slope_formula(Cox, screen_ion, T)


# Degeneracy: density and its logarithmic derivative, Fermi-Dirac
def fermi_half(eta):
    val = quad(lambda y: y**2 / (1 + np.exp(y**2 - eta)), 0, 8,
               epsabs=0, epsrel=1e-11, limit=200)[0]
    return 4 / np.sqrt(np.pi) * val


def screening_factor(filling):
    eta = brentq(lambda e: fermi_half(e) - filling, -12, 10, xtol=1e-12)
    h = 1e-2
    return np.log(fermi_half(eta + h) / fermi_half(eta - h)) / (2 * h)


g_hole = screening_factor(N_A / N_v)
assert abs(g_hole - (1 - N_A / N_v / 2**1.5)) < 2e-5
S_deg = slope_formula(Cox, N_A * g_hole, T)

# Polysilicon gate, rough donor and conduction-band densities
N_poly, N_c = 5e25, 2.8e25
g_poly = screening_factor(N_poly / N_c)
C_poly = eps_s / debye_length(N_poly * g_poly, T)
S_poly = slope_formula(1 / (1 / Cox + 1 / C_poly), p0 + n0, T)

# Quantum exclusion of holes at the oxide wall, rough normal mass
m_hole = 0.28 * m0
lam = hbar / np.sqrt(2 * m_hole * kB * T)
for x in (0.3, 1.0, 1.7):
    top = quad(lambda k: 2 * np.sin(k * x)**2 * np.exp(-k**2), 0, 8)[0]
    bottom = quad(lambda k: np.exp(-k**2), 0, 8)[0]
    assert abs(top / bottom - (1 - np.exp(-x**2))) < 1e-7
dead = lam * np.sqrt(np.pi) / 2
riccati = solve_ivp(
    lambda z, y: y**2 - (1 - np.exp(-(z * L_D / lam)**2)),
    (10, 0), [1.0], rtol=1e-9, atol=1e-11, max_step=0.05)
assert riccati.success
Cs_quantum = Cs * riccati.y[0, -1]
assert abs(Cs_quantum * (L_D + dead) / eps_s - 1) < 0.03
S_quantum = Cox / (Cox + Cs_quantum)

# Random dopants: rms sum of independent screened Coulomb potentials
coul = q / (4 * np.pi * eps_s)
integral = quad(lambda s: 4 * np.pi * s**2 * (np.exp(-s) / s)**2,
                1e-12, 40)[0]
rms = coul * np.sqrt(N_A * L_D * integral)
assert abs(rms / (coul * np.sqrt(2 * np.pi * N_A * L_D)) - 1) < 1e-6

S_hot = slope_formula(Cox, p0 + n0, T_hot)
oxide_field = (drive - psi_line) / t_ox

print("INPUTS (rough typical values)")
print(f"Temperature: {T:.0f} K; thermal voltage: {Vt*1e3:.3f} mV")
print(f"Relative permittivity Si, SiO2: {eps_r_si}, {eps_r_ox}")
print(f"Oxide thickness: {t_ox*1e9:.1f} nm")
print(f"Acceptor density: {N_A*1e-6:.2e} cm^-3")
print(f"Intrinsic density: {n_i*1e-6:.1e} cm^-3")
print(f"Bulk electron density: {n0*1e-6:.2e} cm^-3")
print("FLAT-BAND RESULTS")
print(f"Debye length: {L_D*1e9:.3f} nm")
print(f"Oxide capacitance: {Cox*100:.4f} uF/cm2")
print(f"Semiconductor capacitance: {Cs*100:.4f} uF/cm2")
print(f"Slope from formula: {S:.5f}")
print(f"Slope from full equation: {numeric_slopes[0]:.5f}")
print(f"Flat-band capacitance: {Cox*(1-S)*100:.4f} uF/cm2")
print(f"Gate drive: {drive*1e3:.1f} mV")
print(f"Surface potential, linear: {psi_line*1e3:.4f} mV")
print(f"Surface potential, second order: {psi_second*1e3:.4f} mV")
print(f"Surface potential, full: {psi_full*1e3:.4f} mV")
print(f"Oxide drop, linear: {(drive-psi_line)*1e3:.4f} mV")
print("DRIVE, LINEAR, FULL (mV); LINEAR ERROR (%)")
for v, line, full in table:
    print(f"{v*1e3:7.1f} {line*1e3:9.3f} {full*1e3:9.3f}"
          f" {100*(line/full-1):8.2f}")
print("NEGLECTED EFFECTS: slope, change from ideal slope")
effects = [(f"Temperature {T_hot:.0f} K", S_hot),
           ("Interface traps", S_trap),
           ("Incomplete ionization", S_ion),
           ("Hole degeneracy", S_deg),
           ("Polysilicon gate (without quantum exclusion)", S_poly),
           ("Quantum exclusion (estimate)", S_quantum)]
for name, value in effects:
    print(f"{name}: {value:.4f}, {100*(value/S-1):+.2f} %")
print(f"Trap density: {D_it*1e-4:.1e} cm^-2 eV^-1;"
      f" capacitance: {C_it*100:.4f} uF/cm2")
print(f"Acceptor level: {E_acc*1e3:.0f} meV;"
      f" valence-band density: {N_v*1e-6:.1e} cm^-3")
print(f"Ionized fraction: {f_ion:.4f};"
      f" screening density / N_A: {screen_ion/N_A:.4f}")
print(f"Gate donors: {N_poly*1e-6:.1e} cm^-3;"
      f" conduction-band density: {N_c*1e-6:.1e} cm^-3")
print(f"Gate screening capacitance (without quantum exclusion): {C_poly*100:.2f} uF/cm2")
print(f"Hole mass: {m_hole/m0:.2f} m0; exclusion length lambda:"
      f" {lam*1e9:.3f} nm; dead layer: {dead*1e9:.3f} nm")
print(f"Random-dopant rms potential (bulk): {rms*1e3:.2f} mV")
print(f"Dopants per cubic Debye length: {N_A*L_D**3:.3f}")
print(f"Oxide field at example drive: {oxide_field*1e-8:.5f} MV/cm")
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS (rough typical values)
Temperature: 300 K; thermal voltage: 25.852 mV
Relative permittivity Si, SiO2: 11.7, 3.9
Oxide thickness: 10.0 nm
Acceptor density: 1.00e+17 cm^-3
Intrinsic density: 1.0e+10 cm^-3
Bulk electron density: 1.00e+03 cm^-3
FLAT-BAND RESULTS
Debye length: 12.929 nm
Oxide capacitance: 0.3453 uF/cm2
Semiconductor capacitance: 0.8013 uF/cm2
Slope from formula: 0.30117
Slope from full equation: 0.30117
Flat-band capacitance: 0.2413 uF/cm2
Gate drive: 10.0 mV
Surface potential, linear: 3.0117 mV
Surface potential, second order: 3.0526 mV
Surface potential, full: 3.0529 mV
Oxide drop, linear: 6.9883 mV
DRIVE, LINEAR, FULL (mV); LINEAR ERROR (%)
 -100.0   -30.117   -26.370    14.21
  -50.0   -15.058   -14.078     6.96
  -10.0    -3.012    -2.971     1.36
   10.0     3.012     3.053    -1.35
   50.0    15.058    16.117    -6.57
  100.0    30.117    34.464   -12.61
NEGLECTED EFFECTS: slope, change from ideal slope
Temperature 358 K: 0.3201, +6.28 %
Interface traps: 0.2991, -0.69 %
Incomplete ionization: 0.3016, +0.15 %
Hole degeneracy: 0.3013, +0.04 %
Polysilicon gate (without quantum exclusion): 0.2961, -1.68 %
Quantum exclusion (estimate): 0.3315, +10.09 %
Trap density: 5.0e+10 cm^-2 eV^-1; capacitance: 0.0080 uF/cm2
Acceptor level: 45 meV; valence-band density: 3.0e+19 cm^-3
Ionized fraction: 0.9337; screening density / N_A: 0.9956
Gate donors: 5.0e+19 cm^-3; conduction-band density: 2.8e+19 cm^-3
Gate screening capacitance (without quantum exclusion): 14.16 uF/cm2
Hole mass: 0.28 m0; exclusion length lambda: 2.294 nm; dead layer: 2.033 nm
Random-dopant rms potential (bulk): 11.09 mV
Dopants per cubic Debye length: 0.216
Oxide field at example drive: 0.00699 MV/cm
ALL CHECKS PASSED
```
